# Single-file ion hopping: simulating and deriving the tagged-ion law: a numerical check

```python
"""Tagged-ion motion in the symmetric exclusion process (single-file hopping).

Result under test: <X^2> -> a^2 (1-c)/c * 2 sqrt(Gamma t/pi) at late times.
a: site spacing; c: filling; Gamma: hop rate to EACH empty neighbour;
tau = Gamma t; X: displacement of a tagged ion; Q: net ions crossing a bond;
S: displacement of one free walker with the same hop rates.
Simulation lengths are in sites and times in 1/Gamma.
"""
import numpy as np
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import ive
from scipy import constants as const


def mean_abs(tau):
    """Mean |S| of a free walker, closed form."""
    return 2 * tau * (ive(0, 2 * tau) + ive(1, 2 * tau))


def late_law(c, tau):
    return (1 - c) / c * 2 * np.sqrt(tau / np.pi)


# ---- free walker: closed form against explicit sums ----
k = np.arange(1, 400)
for tau in (0.3, 5.0, 400.0):
    assert abs(2 * np.sum(k * ive(k, 2 * tau)) / mean_abs(tau) - 1) < 1e-9
tail = np.cumsum(ive(k, 800.0)[::-1])[::-1]       # P(S >= k) at tau = 400
hopping_share = 1 - 2 * np.sum(tail**2) / mean_abs(400.0)
assert abs(hopping_share - 1 / np.sqrt(2)) < 0.01


# ---- small ring: full many-body generator ----
def generator(n, right, left):
    G = np.zeros((2**n, 2**n))
    for s in range(2**n):
        for x in range(n):
            y = (x + 1) % n
            nx, ny = (s >> x) & 1, (s >> y) & 1
            if nx != ny:
                rate = right if nx else left
                G[s, s ^ (1 << x) ^ (1 << y)] += rate
                G[s, s] -= rate
    return G


n_ring, c_ring, t_ring = 6, 0.3, 0.8
occ = (np.arange(2**n_ring)[:, None] >> np.arange(n_ring)) & 1
weight = np.prod(np.where(occ == 1, c_ring, 1 - c_ring), axis=1)
delta = occ - c_ring
many_body = (weight * delta[:, 0]) @ expm(t_ring * generator(n_ring, 1, 1)) @ delta
eye = np.eye(n_ring)
lap = np.roll(eye, 1, 0) + np.roll(eye, -1, 0) - 2 * eye
one_body = c_ring * (1 - c_ring) * expm(t_ring * lap)[0]
assert np.max(np.abs(many_body - one_body)) < 1e-12
# biased hopping: product state stays stationary, and its tagged velocity
assert np.max(np.abs(weight @ generator(n_ring, 1.4, 0.6))) < 1e-12
flow = 1.4 * occ[:, 0] * (1 - occ[:, 1]) - 0.6 * occ[:, 1] * (1 - occ[:, 0])
assert abs(weight @ flow / c_ring - (1 - c_ring) * (1.4 - 0.6)) < 1e-12

# ---- event-driven simulation without time-step error ----
rng = np.random.default_rng(20240)
L = 100000
times = [25.0, 100.0, 400.0]
fillings = [0.25, 0.5, 0.75, 0.97]


class Chain:
    def __init__(self, occupied):
        self.start = np.flatnonzero(occupied)
        self.label = np.full(L, -1, dtype=np.int32)
        self.label[self.start] = np.arange(len(self.start))
        self.disp = np.zeros(len(self.start), dtype=np.int32)
        self.flux = np.zeros(L, dtype=np.int32)

    def update(self, b, b1):
        left, right = self.label[b], self.label[b1]
        moved = np.flatnonzero((left < 0) != (right < 0))
        bm, b1m, lm, rm = b[moved], b1[moved], left[moved], right[moved]
        step = np.where(lm >= 0, 1, -1).astype(np.int32)
        self.label[bm], self.label[b1m] = rm, lm
        self.disp[np.maximum(lm, rm)] += step
        self.flux[bm] += step


def block_mean(values, blocks=50):
    """Mean and standard error from long consecutive blocks."""
    v = values[:len(values) // blocks * blocks].reshape(blocks, -1).mean(axis=1)
    return v.mean(), v.std(ddof=1) / np.sqrt(blocks)


chains = [Chain(rng.random(L) < c) for c in fillings]
regular = Chain(np.arange(L) % 2 == 0)
swap_label = np.arange(L)                # labels that exchange when ions meet
swap_disp = np.zeros(L, dtype=np.int32)
clock = rng.exponential(size=L)          # next ring of bond (b, b+1)
msd, msd_err = np.zeros((4, 3)), np.zeros((4, 3))
for j, t_end in enumerate(times):
    while True:
        earlier = clock < np.roll(clock, 1)
        b = np.flatnonzero(earlier & ~np.roll(earlier, -1) & (clock <= t_end))
        if len(b) == 0:
            break
        b1 = (b + 1) % L
        for chain in chains:
            chain.update(b, b1)
        regular.update(b, b1)
        p, q = swap_label[b], swap_label[b1]
        swap_disp[p] += 1
        swap_disp[q] -= 1
        swap_label[b], swap_label[b1] = q, p
        clock[b] += rng.exponential(size=len(b))
    assert clock.min() > t_end
    for i, (c, chain) in enumerate(zip(fillings, chains)):
        msd[i, j], msd_err[i, j] = block_mean(chain.disp.astype(float)**2)
        q2, q2_err = block_mean(chain.flux.astype(float)**2)
        assert abs(q2 - c * (1 - c) * mean_abs(t_end)) < 5 * q2_err
        # conserved order: signed ion count between start and end equals Q
        count = np.cumsum(chain.label >= 0)
        end = chain.start + chain.disp
        total = len(chain.start)
        between = total * (end // L) + count[end % L] - count[chain.start]
        assert np.array_equal(between, chain.flux[chain.start])

print(f"Chain length: {L} sites")
print("Simulated tagged-ion mean-square displacement (sites^2):")
for i, c in enumerate(fillings):
    for j, tau in enumerate(times):
        law = late_law(c, tau)
        print(f"c={c:.2f} Gamma*t={tau:.0f}: {msd[i, j]:.3f} +- {msd_err[i, j]:.3f},"
              f" law {law:.3f}, ratio {msd[i, j] / law:.3f}")
    ratio, err = msd[i, 2] / late_law(c, 400), msd_err[i, 2] / late_law(c, 400)
    # allowance of 0.05 for the finite-time correction, plus sampling error
    assert abs(ratio - 1) < 0.05 + 4 * err
    exponent = np.log(msd[i, 2] / msd[i, 1]) / np.log(times[2] / times[1])
    print(f"c={c:.2f} time exponent, Gamma*t 100 to 400: {exponent:.3f}")
    assert abs(exponent - 0.5) < 0.08
factor = np.array([(1 - c) / c for c in fillings])
power = np.polyfit(np.log(factor), np.log(msd[:, 2]), 1)[0]
print(f"Fitted power of (1-c)/c at Gamma*t=400: {power:.3f}")
assert abs(power - 1) < 0.04
swap_ratio = np.mean(swap_disp.astype(float)**2) / (2 * times[2])
print(f"Label-exchange MSD / (2 Gamma t) at Gamma*t=400: {swap_ratio:.3f}")
assert abs(swap_ratio - 1) < 0.03
reg, reg_err = block_mean(regular.disp.astype(float)**2)
reg_ratio, reg_ratio_err = reg / late_law(0.5, 400), reg_err / late_law(0.5, 400)
print(f"Alternating start, c=0.50: MSD / equilibrium law {reg_ratio:.3f}"
      f" +- {reg_ratio_err:.3f}")
print(f"Hopping share of crossing variance, from sum: {hopping_share:.4f}")
assert abs(reg_ratio - 1 / np.sqrt(2)) < 0.04 + 4 * reg_ratio_err

# ---- worked example: rough values for Li in nearly full LiFePO4 channels ----
a_nm, barrier, attempt, c_dev = 0.30, 0.50, 1e13, 0.97
idle, channel_nm, eps_r, dipole_nm = 0.010, 100.0, 10.0, 0.33
kB = const.k / const.e                   # eV/K


def hop_rate(T):
    return attempt * np.exp(-barrier / (kB * T))


kT = kB * 300
gamma = hop_rate(300)
tau = gamma * idle
msd_dev = late_law(c_dev, tau)
rms_nm = a_nm * np.sqrt(msd_dev)
print(f"Inputs: a={a_nm:.2f} nm, barrier={barrier:.2f} eV, attempt={attempt:.0e} Hz")
print(f"Inputs: c={c_dev:.2f}, idle={idle * 1e3:.0f} ms, channel={channel_nm:.0f} nm")
print(f"kT at 300 K: {kT:.5f} eV")
print(f"Hop rate Gamma at 300 K: {gamma:.3e} 1/s")
print(f"Gamma*t: {tau:.1f}")
print(f"Free-ion diffusion coefficient: {gamma * (a_nm * 1e-7)**2:.2e} cm2/s")
print(f"Factor (1-c)/c: {(1 - c_dev) / c_dev:.5f}")
print(f"Tagged-ion MSD: {msd_dev:.3f} sites^2 = {msd_dev * a_nm**2:.4f} nm^2")
print(f"Tagged-ion rms displacement at 300 K: {rms_nm:.3f} nm")
print(f"Lone-ion rms displacement at 300 K: {a_nm * np.sqrt(2 * tau):.2f} nm")
rms_hot = a_nm * np.sqrt(late_law(c_dev, hop_rate(358) * idle))
print(f"Tagged-ion rms displacement at 358 K: {rms_hot:.3f} nm")
print(f"Collective length sqrt(4 Gamma t)*a at 300 K: {a_nm * np.sqrt(4 * tau):.1f} nm")
hot_length = a_nm * np.sqrt(4 * hop_rate(358) * idle)
print(f"Collective length at 358 K: {hot_length:.1f} nm")


# ---- neglected: closed ends and blocking defects ----
def segment_factor(n, tau):
    """Bond-averaged and central crossing variance over the infinite-chain value."""
    A = np.diag(np.ones(n - 1), 1) + np.diag(np.ones(n - 1), -1)
    A -= np.diag(A.sum(axis=1))
    P = expm(tau * A)
    v = np.array([2 * P[m:, :m].sum() for m in range(1, n)]) / mean_abs(tau)
    return v.mean(), v[n // 2 - 1]


ends, centre = segment_factor(round(channel_nm / a_nm), tau)
assert abs(centre - 1) < 1e-6
blocked = segment_factor(200, tau)[0]
ends_hot = segment_factor(round(channel_nm / a_nm), hop_rate(358) * idle)[0]
print(f"MSD factor from closed channel ends, 300 K: {ends:.3f}")
print(f"MSD factor from closed channel ends, 358 K: {ends_hot:.3f}")
print(f"MSD factor, blockers every 200 sites, 300 K: {blocked:.3f}")

# ---- neglected: repulsion between neighbouring vacancies ----
# Late-time estimates for one isolated channel with nearest-neighbour repulsion,
# assuming unchanged conductivity; at 10 ms the reduction is still incomplete.
# Hole-bound vacancies are treated as parallel dipoles perpendicular to the channel.
gap = np.arange(1, 6001)


def compressibility_ratio(energy):
    """Vacancy-number variance relative to pure exclusion at equal density."""
    def moments(s):
        logw = -energy / kT - s * gap
        w = np.exp(logw - logw.max())
        w /= w.sum()
        mean = w @ gap
        return mean, w @ (gap - mean)**2
    vac = 1 - c_dev
    s = brentq(lambda z: moments(z)[0] - 1 / vac, 0.005, 2.0, xtol=1e-14)
    mean, var = moments(s)
    return var / mean**3 / (vac * (1 - vac))


assert abs(compressibility_ratio(0.0 * gap) - 1) < 1e-6
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9 / eps_r   # eV nm
bare = compressibility_ratio(coulomb / (gap * a_nm))
bound = compressibility_ratio(coulomb * dipole_nm**2 / (gap * a_nm)**3)
print(f"Rough inputs: permittivity {eps_r:.0f}, vacancy-hole distance {dipole_nm:.2f} nm")
print(f"Mean vacancy spacing along a channel: {a_nm / (1 - c_dev):.1f} nm")
print(f"Compressibility ratio, hole-bound vacancies: {bound:.3f}")
print(f"Late-time one-channel MSD factor, hole-bound vacancies: {np.sqrt(bound):.3f}")
print(f"Compressibility ratio, bare charged vacancies: {bare:.3f}")
print(f"Late-time one-channel MSD factor, bare charges, nearest-neighbour repulsion only: {np.sqrt(bare):.3f}")

# ---- neglected: applied field and barrier uncertainty ----
field = 0.1                              # MV/cm; 1 MV/cm = 0.1 V/nm
bias = field * 0.1 * a_nm / kT
drift_nm = (1 - c_dev) * 2 * tau * np.sinh(bias / 2) * a_nm
print(f"Drift in {idle * 1e3:.0f} ms at {field:.1f} MV/cm: {drift_nm:.3f} nm")
print(f"MSD factor for a barrier lower by 0.05 eV: {np.exp(0.05 / (2 * kT)):.2f}")
print("PASS")
```

Output:

```
Chain length: 100000 sites
Simulated tagged-ion mean-square displacement (sites^2):
c=0.25 Gamma*t=25: 14.131 +- 0.153, law 16.926, ratio 0.835
c=0.25 Gamma*t=100: 31.875 +- 0.478, law 33.851, ratio 0.942
c=0.25 Gamma*t=400: 68.557 +- 1.592, law 67.703, ratio 1.013
c=0.25 time exponent, Gamma*t 100 to 400: 0.552
c=0.50 Gamma*t=25: 5.458 +- 0.078, law 5.642, ratio 0.967
c=0.50 Gamma*t=100: 10.805 +- 0.168, law 11.284, ratio 0.958
c=0.50 Gamma*t=400: 22.228 +- 0.409, law 22.568, ratio 0.985
c=0.50 time exponent, Gamma*t 100 to 400: 0.520
c=0.75 Gamma*t=25: 1.852 +- 0.025, law 1.881, ratio 0.985
c=0.75 Gamma*t=100: 3.734 +- 0.067, law 3.761, ratio 0.993
c=0.75 Gamma*t=400: 7.682 +- 0.174, law 7.523, ratio 1.021
c=0.75 time exponent, Gamma*t 100 to 400: 0.520
c=0.97 Gamma*t=25: 0.172 +- 0.004, law 0.174, ratio 0.983
c=0.97 Gamma*t=100: 0.338 +- 0.010, law 0.349, ratio 0.968
c=0.97 Gamma*t=400: 0.688 +- 0.023, law 0.698, ratio 0.986
c=0.97 time exponent, Gamma*t 100 to 400: 0.514
Fitted power of (1-c)/c at Gamma*t=400: 1.004
Label-exchange MSD / (2 Gamma t) at Gamma*t=400: 0.996
Alternating start, c=0.50: MSD / equilibrium law 0.724 +- 0.015
Hopping share of crossing variance, from sum: 0.7072
Inputs: a=0.30 nm, barrier=0.50 eV, attempt=1e+13 Hz
Inputs: c=0.97, idle=10 ms, channel=100 nm
kT at 300 K: 0.02585 eV
Hop rate Gamma at 300 K: 3.984e+04 1/s
Gamma*t: 398.4
Free-ion diffusion coefficient: 3.59e-11 cm2/s
Factor (1-c)/c: 0.03093
Tagged-ion MSD: 0.697 sites^2 = 0.0627 nm^2
Tagged-ion rms displacement at 300 K: 0.250 nm
Lone-ion rms displacement at 300 K: 8.47 nm
Tagged-ion rms displacement at 358 K: 0.548 nm
Collective length sqrt(4 Gamma t)*a at 300 K: 12.0 nm
Collective length at 358 K: 57.4 nm
MSD factor from closed channel ends, 300 K: 0.950
MSD factor from closed channel ends, 358 K: 0.748
MSD factor, blockers every 200 sites, 300 K: 0.916
Rough inputs: permittivity 10, vacancy-hole distance 0.33 nm
Mean vacancy spacing along a channel: 10.0 nm
Compressibility ratio, hole-bound vacancies: 0.821
Late-time one-channel MSD factor, hole-bound vacancies: 0.906
Compressibility ratio, bare charged vacancies: 0.417
Late-time one-channel MSD factor, bare charges, nearest-neighbour repulsion only: 0.645
Drift in 10 ms at 0.1 MV/cm: 0.416 nm
MSD factor for a barrier lower by 0.05 eV: 2.63
PASS
```
